\section*{Dropping the real part of the scattering self-energy in quantum transport}

\section*{Question}

I simulate resonant tunnelling through a GaAs-like quantum well with nonequilibrium Green functions. Optical phonons enter through the lesser and greater self-energies, from which I form the broadening $\Gamma(E)$. I then set the retarded scattering self-energy to $-i\Gamma(E)/2$. The real part costs an extra integral at every iteration, and I take it to be a small level shift that I could absorb in the band offset.

The left and right currents agree to many digits. Does that show the approximation to be sound? If not, what goes wrong, and how large is the error?

\section*{Answer}

Current conservation does not test this approximation. The real part is fixed by the broadening, up to a static term. Dropping it is harmless if $\Gamma$ is constant over a band whose edges lie far from the relevant energies, at nearly equal distances above and below. Otherwise resonances generally move and the spectral function generally has the wrong total weight. The balance of the terminal currents survives all the same.

\subsection*{The broadening determines the real part}

I take one level of energy $\varepsilon$; for several orbitals the quantities below become matrices. Write
\begin{equation}
\Sigma(E)=\Lambda(E)-\tfrac{i}{2}\Gamma(E),\qquad \Gamma=i(\Sigma^>-\Sigma^<).
\end{equation}
Set $\hbar=1$ for this derivation. The retarded self-energy in time is $\Sigma(t)=\theta(t)[\Sigma^>(t)-\Sigma^<(t)]=-i\theta(t)c(t)$, where $c(t)=\int\frac{dE'}{2\pi}e^{-iE't}\Gamma(E')$. Its transform is
\begin{align}
\Sigma(E)&=-i\int\frac{dE'}{2\pi}\,\Gamma(E')\int_0^\infty dt\,e^{i(E-E'+i0)t}\nonumber\\
&=\int\frac{dE'}{2\pi}\frac{\Gamma(E')}{E-E'+i0},
\end{align}
because the time integral equals $i/(E-E'+i0)$. With $1/(x+i0)=P(1/x)-i\pi\delta(x)$, the delta function returns $-i\Gamma/2$ and the principal value gives
\begin{equation}
\Lambda(E)=P\!\int\frac{dE'}{2\pi}\frac{\Gamma(E')}{E-E'} .
\label{hilbert}
\end{equation}
A term in $\Sigma(t)$ proportional to $\delta(t)$, such as a Hartree potential, adds a real constant that $\Gamma$ does not determine.

Keeping $-i\Gamma(E)/2$ alone replaces $-i\theta(t)c(t)$ by $-ic(t)/2$ at all times. Half of the memory has been moved to times before the cause.

For constant $\Gamma_0$ on $-D<E'<D$, Eq.~(\ref{hilbert}) gives
\begin{equation}
\Lambda(E)=\frac{\Gamma_0}{2\pi}\ln\frac{D+E}{D-E},\qquad |E|<D,
\end{equation}
which vanishes as $D\to\infty$. With $\Gamma_0=5$ meV, $D=1000$ meV and $E=10$ meV it is 0.016 meV. This is the wide-band case, in which the omission is justified. If the edges lie at unequal large distances $D_1$ below and $D_2$ above, a nearly constant shift $(\Gamma_0/2\pi)\ln(D_1/D_2)$ remains, which can be absorbed in the level energy.

\subsection*{Why the total weight changes}

Continue $\Sigma$ to complex $z$ by replacing $E+i0$ with $z$. For $\mathrm{Im}\,z>0$ and $\Gamma\ge0$ one has $\mathrm{Im}\,\Sigma(z)\le0$. Hence $z-\varepsilon-\Sigma(z)$ has a positive imaginary part and no zero, and $G(z)=1/[z-\varepsilon-\Sigma(z)]$ is analytic in the upper half plane. Assume also that $\Sigma(z)/z\to0$ at large $|z|$, so that $G\to1/z$. Closing the contour with a large semicircle gives
\begin{equation}
\int G(E)\,dE=-\int_0^\pi i\,d\theta=-i\pi .
\end{equation}
With $A=-2\,\mathrm{Im}\,G$ this is the sum rule $\int A\,dE/2\pi=1$. A real constant added to $\Sigma$ leaves it intact.

Without $\Lambda$, put $x=E-\varepsilon$. The weight becomes
\begin{equation}
S=\frac1{2\pi}\int\frac{\Gamma\,dx}{x^2+\Gamma^2/4}.
\end{equation}
Let $y=2x/\Gamma$, so that $dy=(2/\Gamma)(1-x\Gamma'/\Gamma)\,dx$ and $x^2+\Gamma^2/4=(\Gamma^2/4)(1+y^2)$. If $\Gamma>0$ and $y$ rises monotonically from $-\infty$ to $\infty$,
\begin{equation}
S=\frac1\pi\int_{-\infty}^{\infty}\frac{dy}{(1+y^2)(1-x\Gamma'/\Gamma)} .
\end{equation}
A broadening that falls away from the level on both sides has $x\Gamma'<0$ and gives $S<1$. One that rises on both sides, slowly enough that $y$ stays monotonic, gives $S>1$. In mixed cases the errors may cancel, so $S=1$ does not prove that $\Lambda$ was negligible.

As an example of a deficit, take a Lorentzian $\Gamma$ centred on the level, with height 20 meV and half width 5 meV. The weight without $\Lambda$ is 0.558. Restoring $\Lambda$ returns it to 1.000.

\subsection*{Polar-optical phonons in a thin well}

Consider one electron at the bottom of a subband, $\varepsilon=0$, with in-plane momentum zero. The layer is ideally thin, the temperature is zero, and the self-energy is taken in first Born approximation. Let $w$ be the phonon energy, $b=\hbar^2/2m$, $K=e^2/4\pi\epsilon_{\rm vac}$ and $\kappa=1/\epsilon_\infty-1/\epsilon_s$. The squared bulk coupling in volume $V$ is $2\pi Kw\kappa/[V(q^2+p^2)]$, with $q$ in the plane and $p$ normal to it. Since
\begin{equation}
\int\frac{dp}{2\pi}\frac1{q^2+p^2}=\frac1{2q},
\end{equation}
the squared coupling for area $\mathcal A$ is $\pi Kw\kappa/(\mathcal A q)$. After emission the state has energy $w+bq^2$. In the sum over $q$, the factor $q\,dq/2\pi$ cancels the $1/q$:
\begin{equation}
\Sigma(z)=\frac{Kw\kappa}{2}\int_0^\infty\frac{dq}{z-w-bq^2}
=-\frac{\pi Kw\kappa}{4\sqrt{b(w-z)}} .
\end{equation}
Define $q_p=\sqrt{w/b}$, $\alpha=K\kappa q_p/(2w)$ and $a=\pi\alpha/2$. Substituting $K\kappa=2w\alpha/q_p$ and $\sqrt b=\sqrt w/q_p$ gives
\begin{equation}
\Sigma(z)=-aw\sqrt{\frac{w}{w-z}} .
\label{polar}
\end{equation}

For $E<w$ this is real: the electron cannot emit a phonon, so $\Gamma=0$, but virtual emission lowers its energy. For $E>w$ the root at $z=E+i0$ is $\sqrt{w-z}=-i\sqrt{E-w}$. Then $\Lambda=0$ and $\Gamma=2aw\sqrt{w/(E-w)}$.

Equation~(\ref{hilbert}) connects the two regions. Put $E'=w+x^2$, so that $dE'=2x\,dx$ and $\Gamma=2aw^{3/2}/x$. For $E<w$,
\begin{equation}
\Lambda(E)=-\frac{2aw^{3/2}}{\pi}\int_0^\infty\frac{dx}{w-E+x^2}
=-aw\sqrt{\frac{w}{w-E}} .
\end{equation}
The shift at the subband bottom comes from broadening at energies above $w$. A small $\Gamma$ at the level therefore does not imply a small $\Lambda$ there.

Now take rough GaAs-like values: $m=0.067\,m_e$, $w=36$ meV, $\epsilon_\infty=10.9$ and $\epsilon_s=12.9$. They give $\alpha=0.0716$, $a=0.1124$ and $aw=4.05$ meV. The pole satisfies
\begin{equation}
E_p=-4.047\sqrt{\frac{36}{36-E_p}}\ \text{meV},\qquad E_p=-3.847\ \text{meV}.
\end{equation}
There is one such pole below threshold, because $E-\Sigma(E)$ increases there from $-\infty$ to $+\infty$. Its weight is
\begin{equation}
Z=\frac1{1-\Sigma'(E_p)}
=\left[1+\frac a2\left(\frac{w}{w-E_p}\right)^{3/2}\right]^{-1}=0.954 .
\end{equation}
Diagonalizing the electron with at most one phonon, on 120 discrete momenta, gives the same $E_p$ and $Z$ to these digits.

By the sum rule the continuum above $w$ holds $1-Z=0.046$. Removing $\Lambda$ does not alter this continuum, since $\Lambda=0$ there. Below threshold, however, the pole returns to $E=0$ with weight one. The total is
\begin{equation}
S=1+(1-Z)=2-Z=1.046 .
\end{equation}
The phonon satellite is kept, but the weight that feeds it is not taken from the main line.

\subsection*{What happens to the transmission}

Connect the well to two wide-band leads with $\gamma_L=\gamma_R=\gamma/2$ and $\gamma=1$ meV. Assume that tunnelling conserves in-plane momentum and that every in-plane state has the same $\gamma$. The intermediate states then decay as well, and $E$ becomes $E+i\gamma/2$ both in the propagator and in Eq.~(\ref{polar}). The elastic transmission is
\begin{equation}
T(E)=\gamma_L\gamma_R|G(E)|^2 .
\end{equation}
Near the full resonance $G\simeq Z/(E-E_p+i\gamma/2)$, so the peak height is about $Z^2=0.91$. The computed peak lies at $-3.85$ meV with height 0.910.

With $\Lambda$ removed, the peak lies within 0.001 meV of zero. The lead width allows a small phonon broadening of 0.056 meV there, so the height is about $(1/1.056)^2$; the computed value is 0.896. The heights hardly differ, while the positions differ by almost four lead widths. At the energy of the full peak, the truncated calculation gives 1.8\% of the full transmission.

The weights with leads are 1.000 and 1.051. The second is not $2-Z$, because the lead width smears the threshold and $\Lambda$ no longer vanishes above it.

\subsection*{Why your currents still balance}

Consider a spinless level coupled to a local phonon mode with strength $M$ and occupation $N$, in self-consistent Born approximation. Let $n=-iG^<$ and $p=iG^>$ be the filled and empty spectral densities; this $p$ is not the wavevector used above. The phonon in- and out-scattering functions are
\begin{align}
s_{\rm in}(E)&=M^2[(N+1)n(E+w)+Nn(E-w)],\\
s_{\rm out}(E)&=M^2[(N+1)p(E-w)+Np(E+w)].
\end{align}
Here $\Gamma=s_{\rm in}+s_{\rm out}$. With $F=\gamma_Lf_L+\gamma_Rf_R$ and $\gamma=\gamma_L+\gamma_R$,
\begin{equation}
n=|G|^2(F+s_{\rm in}),\qquad A=n+p=|G|^2(\gamma+\Gamma).
\end{equation}
The second relation holds for any real $\Lambda$, which affects $|G|^2$ alone.

The current entering from lead $\ell$ is $I_\ell=(e/h)\int\gamma_\ell(f_\ell A-n)\,dE$. The integrand of $I_L+I_R$ is $FA-\gamma n$. Insert $F=n/|G|^2-s_{\rm in}$ and then $A/|G|^2=\gamma+\Gamma$:
\begin{align}
FA-\gamma n&=n(\gamma+\Gamma)-s_{\rm in}A-\gamma n\nonumber\\
&=n(s_{\rm in}+s_{\rm out})-s_{\rm in}(n+p)\nonumber\\
&=n\,s_{\rm out}-p\,s_{\rm in}.
\end{align}
Each term of $\int n\,s_{\rm out}\,dE$ equals a term of $\int p\,s_{\rm in}\,dE$ after a shift of the integration variable by $\pm w$. Thus $I_L+I_R=0$ whatever $\Lambda$ is. The balance tests the consistency of in- and out-scattering, not causality.

The size of the current does depend on $\Lambda$. Since $I_R=-I_L$, write $I_L=(\gamma_RI_L-\gamma_LI_R)/\gamma$. For constant lead widths the terms in $n$ cancel:
\begin{equation}
I_L=\frac eh\frac{\gamma_L\gamma_R}{\gamma}\int(f_L-f_R)A\,dE .
\end{equation}
At a bias wide enough to enclose nearly all of $A$, this becomes $(e/\hbar)(\gamma_L\gamma_R/\gamma)S$. On that plateau the relative current error is nearly the relative error in spectral weight.

Take the round values $M=10$ meV, $w=36$ meV, $\gamma_L=1$ meV, $\gamma_R=3$ meV, chemical potentials $\pm200$ meV and 77 K. The static Hartree term is left out of both calculations.

\begin{center}
\begin{tabular}{lcc}
 & with $\Lambda$ & without $\Lambda$\\
Spectral weight & 1.000 & 1.061\\
Spectral peak (meV) & $-1.32$ & $-0.005$\\
Left current (nA) & 181.4 & 192.6
\end{tabular}
\end{center}

In both cases $|I_L+I_R|$ is below $10^{-9}$ nA. The truncated current is nevertheless 6.2\% above the full one, matching the 6.1\% excess weight.

The peak shift can be estimated too. At this bias the main line is filled to about $\gamma_L/\gamma=1/4$. Its empty part produces broadening near $+w$ and its filled part near $-w$. Neglecting $N$, Eq.~(\ref{hilbert}) gives
\begin{equation}
\Lambda(0)\simeq-\frac{M^2}{w}\left(\frac34-\frac14\right)=-1.4\ \text{meV},
\end{equation}
close to the computed $-1.32$ meV. This part of the shift depends on filling and hence on bias. In this spinless one-level model the static Hartree term, $-2M^2\bar n/w$ at mean filling $\bar n$, cancels that dependence to lowest order, and the sum is $-M^2/w$. If you keep the Hartree term but drop $\Lambda$, the error therefore varies with bias, and one fixed band-offset correction cannot remove it throughout a current--voltage curve.

\subsection*{How much of this survives in a real well?}

The 4 meV shift is measured from a bare subband edge in an ideally thin layer. For a 5 nm well with infinite barriers, bulk phonons and six subbands, the second-order shift falls in magnitude from 4.05 to 3.07 meV. The sum over subbands converges slowly: thirty subbands give 3.11 meV. A bulk GaAs emitter is shifted as well. Its momentum integral has prefactor $Kw\kappa/\pi$ instead of $Kw\kappa/2$, which gives $-\alpha w=-2.58$ meV. Relative to the dressed emitter edge, the 5 nm well moves by about $-0.5$ meV, half the assumed lead width. This matters if your band edges come from measurement: they already contain the bulk shift, and adding the whole of $\Lambda$ would count it twice. Subtract the bulk constant, but check the mass as well. A measured mass also contains phonon dressing: in second order the bulk mass near the band edge is raised by the factor $1+\alpha/6$, or about 1.2\%. A mass changed by this amount shifts the confinement energy of the 5 nm well with infinite barriers, about 0.22 eV in a parabolic band, by about 2.7 meV, several times the remainder of $-0.5$ meV. The remainder is therefore meaningful only if band edge and mass are both treated consistently. For the ideal layer, the pole of the first Born self-energy lies 0.20 meV above the second-order shift, so the net value also depends on which of these approximations is used.

Temperature multiplies the emission term by $N+1$, which takes the second-order shift of the ideal layer from $-4.05$ to $-5.4$ meV at 300 K. It also adds phonon absorption. Replacing $w-z$ by $-w-z$ in the root of Eq.~(\ref{polar}) and multiplying by $N$ gives a width $2awN$ at $E=0$. This is 0.04 meV at 77 K and $2\times4.047\times0.3306=2.7$ meV at 300 K. At room temperature absorption therefore exceeds the assumed lead width, and the zero-temperature line shape does not apply.

Filling also matters. At 1 kA/cm$^2$, the estimate $J\hbar/(e\gamma)$ gives $4.1\times10^9$ cm$^{-2}$ and changes the ideal-layer shift from $-4.05$ to $-3.72$ meV, if the electrons form a zero-temperature Fermi disc. If they leave through the collector alone, at rate $\gamma_R/\hbar=\gamma/2\hbar$, the density doubles. The change grows as the Fermi wavevector at low density, so it becomes about 0.5 meV. Both changes are upper estimates: the Fermi energies, 0.15 and 0.29 meV, lie below the lead width and below the thermal energy at 77 K, and spreading the same density over higher in-plane energies reduces the change. For a thermal distribution at 77 K it is less than 0.1 meV at either density. A current of 1 kA/cm$^2$ is low, however, for a resonance with $\gamma=1$ meV. With an emitter Fermi energy of 10 meV, the peak current through this line is about 12 to 15 kA/cm$^2$ between 4 and 77 K. The well then holds about $10^{11}$ cm$^{-2}$, and the ideal-layer shift changes by about 1.1 meV. For the 5 nm well, counting the lowest subband alone, the change is about 1.0 meV. Near the current peak, the effect of filling is therefore comparable to the lead width and about twice the size of the remainder of $-0.5$ meV. Nonparabolicity is not included. With a rough value of 0.6 eV$^{-1}$ its relative effect is of order $0.6\times0.036\approx2\%$ at in-plane energies near $w$. Half of the momentum integral comes from higher energies, however, so the correction to the whole shift is larger. With the dispersion $E(1+0.6\,\mathrm{eV}^{-1}E)=bq^2$ it is about 6 to 7\% for the lowest subband of the 5 nm well. For the ideal layer the integral then grows logarithmically with the momentum cutoff, and the correction is 14\% for a cutoff of 5.6 nm$^{-1}$ and 19\% for 11 nm$^{-1}$. The confinement energy of a narrow well also raises the in-plane mass, which is not included either. Interface phonons, screening and finite barriers are not included, and I have no computed size for them. The lead width depends strongly on barrier thickness, so 1 meV is a choice, not a property of GaAs.

\subsection*{What to change in your calculation}

Compute $\Lambda$ from $\Gamma$ at each self-consistency step. On a uniform grid of spacing $\Delta$, leave out the singular point by using points an odd number of steps away. Their spacing is $2\Delta$, so Eq.~(\ref{hilbert}) becomes
\begin{equation}
\Lambda_i=\sum_{i-j\ \mathrm{odd}}\frac{2\Delta}{2\pi}\frac{\Gamma_j}{(i-j)\Delta}
=\sum_{i-j\ \mathrm{odd}}\frac{\Gamma_j}{\pi(i-j)} .
\end{equation}
This is a convolution and can be done by fast Fourier transform with zero padding. The grid must resolve the narrowest line and reach far enough to contain the tails of $\Gamma$, or the missing tail must be added analytically. The ideal polar layer needs the second remedy, because its $\Gamma$ falls only as $E^{-1/2}$. If the grid ends at $L$, the missing part of $\Lambda(0)$ is $-(2aw/\pi)\arctan\sqrt{w/(L-w)}$, which is $-0.64$ meV for $L=600$ meV. Without lead broadening, $\Gamma$ also diverges at $E=w$, which adds a grid error that falls only as $\sqrt\Delta$. A lead width that the grid resolves removes this divergence.

A model with a constant matrix element needs more care. If $\Gamma=\Gamma_0$ for $w<E<w+D$, then
\begin{equation}
\Lambda(E)=\frac{\Gamma_0}{2\pi}\ln\left|\frac{E-w}{E-w-D}\right| ,
\end{equation}
and $\Lambda(0)$ grows logarithmically with the cutoff $D$. The difference $\Lambda(E)-\Lambda(0)$ tends to $(\Gamma_0/2\pi)\ln|(E-w)/w|$ as $D\to\infty$. The cutoff-dependent constant can thus be absorbed in the reference energy, but the energy dependence cannot.

Finally, monitor $\int A\,dE/2\pi$ alongside the current balance, for an orbital whose spectral weight lies within the energy grid, and allow for the tails beyond the grid. A site of a real-space mesh is usually not such an orbital. With $m=0.067\,m_e$ and a spacing of 0.5 nm the discretized band reaches $4b/(0.5\,\mathrm{nm})^2\approx9$ eV. For a 5 nm well between 3 nm barriers of 0.3 eV, the centre site has only about 16\% of its weight below 0.6 eV. Project $A$ on the lowest confined state of the well instead, which in this structure has more than 99\% of its weight below the barrier top. The second confined state lies just under the barrier top, and a sizeable part of its weight falls above it. Add the weight of any discrete state without broadening, such as the isolated pole above, because an energy grid misses it. In an orthonormal basis, a departure from one that still persists as the grid is refined and widened signals a self-energy that is not causal. In a non-orthogonal basis $G$ tends to the inverse overlap matrix divided by $z$, so the target value is the diagonal element of that inverse rather than one. The overlap matrix to invert is that of the whole system, leads included, not the device block alone.

\section*{Numbers as computed}
\begin{verbatim}
WELL WITH POLAR-OPTICAL PHONONS (rough GaAs-like values)
mass 0.067 m_e, phonon energy 36.0 meV
dielectric constants 10.9, 12.9; lead width 1.0 meV
coupling alpha = 0.0716, a = pi*alpha/2 = 0.1124
phonon wavevector scale = 0.2516 1/nm
a*w = 4.047 meV
E = -20.0 meV: Hilbert Lambda = -3.245, closed -3.245, Gamma = 0.029 meV
E =   0.0 meV: Hilbert Lambda = -4.047, closed -4.047, Gamma = 0.056 meV
E =  30.0 meV: Hilbert Lambda = -9.889, closed -9.889, Gamma = 0.823 meV
E =  50.0 meV: Hilbert Lambda = -0.116, closed -0.116, Gamma = 12.975 meV
isolated pole: equation -3.8471, diagonalized -3.8471 meV
pole weight Z: formula 0.95395, diagonalized 0.95395
continuum weight by quadrature = 0.04605
isolated total weight, Lambda dropped = 1.04605
transmission peak, full = -3.847 meV
transmission peak, dropped = -0.001 meV
peak heights: full 0.910, dropped 0.896
T(dropped)/T(full) at the full peak = 0.0182
sum rule with leads: full 1.00000, dropped 1.05090
LIMITING CASES
flat Gamma 5.0 meV, half band 1000.0 meV: Lambda(10.0 meV) = 0.0159 meV
peaked Gamma: height 20.0, half width 5.0 meV
its total weight: full 1.00000, dropped 0.55766
SIZE OF NEGLECTED EFFECTS
second-order shift, ideal layer = -4.047 meV
second-order shift, 5.0 nm well = -3.070 meV
bulk emitter-edge shift = -2.577 meV
net shift from dressed emitter: ideal -1.471, 5.0 nm well -0.494 meV
77 K: phonon number 0.0044, absorption width at E=0 divided by sqrt(2) 0.025 meV
300 K: phonon number 0.3306, absorption width at E=0 divided by sqrt(2) 1.892 meV
well density at 1 kA/cm2 = 4.11e+09 1/cm2
ideal-layer shift with this filling = -3.718 meV
nonparabolic relative effect at in-plane energy w ~ 0.022
first Born pole minus second-order shift = 0.200 meV
BIASED LEVEL WITH LOCAL PHONON (round model parameters)
M = 10.0 meV, phonon 36.0 meV, lead widths 1.0, 3.0 meV
chemical potentials +/-200.0 meV, temperature 77.0 K
full: weight 1.0000, spectral peak -1.320 meV
full: I_left 181.391 nA, I_left+I_right 2.6e-10 nA
dropped: weight 1.0613, spectral peak -0.005 meV
dropped: I_left 192.584 nA, I_left+I_right -7.6e-10 nA
dropped/full: current 1.0617, weight 1.0613
\end{verbatim}
